# Apparent resistivity of an obliquely cut CuAlO2 crystal

**Setting.** CuAlO2 is a layered p-type oxide. Its electrical response is the same for all directions in the layers, with resistivity $\rho_{ab}$, and different along the $c$ axis, where the resistivity is $\rho_c=A\rho_{ab}$. Take $A=25$, so the conductivities $\sigma_{ab}=1/\rho_{ab}$ and $\sigma_c=1/\rho_c$ also differ by a factor 25.

A rectangular block is cut from one crystal. The $x$ axis runs from contact to contact and makes an angle $\theta$ with $c$. The $y$ axis is the other direction in the plane of $c$ and $x$, and $z$ is normal to both. The block has length $L$ along $x$, width $W$ along $y$ and depth $t$ along $z$. The faces $x=0$ and $x=L$ are covered by ideal contacts, each at one potential; the other four faces are insulating. The crystal is uniform, obeys Ohm's law, has one temperature and is in no magnetic field.

From the measured resistance $R$ one forms the apparent resistivity and its ratio to the in-plane value:
$$\rho_{\rm app}=\frac{RWt}{L},\qquad f=\frac{\rho_{\rm app}}{\rho_{ab}} .$$
Except where another angle is named, $\theta=45^\circ$: the bar axis, or the normal of the plate, is at $45^\circ$ to $c$.

## Part (a): the tensors

**Question.** Write the resistivity and conductivity tensors in the sample axes for general $\theta$, and evaluate them at $45^\circ$.

**Model answer.** The unit vector along $c$ is $\mathbf c=(\cos\theta,\sin\theta,0)$. The matrix $P=\mathbf c\mathbf c^{T}$ projects on $c$, so $P^2=P$. A current along $c$ must meet $A\rho_{ab}$ and a current normal to $c$ must meet $\rho_{ab}$. Hence
$$\rho=\rho_{ab}\,[1+(A-1)P],\qquad \sigma=\sigma_{ab}\,[1+(1/A-1)P].$$
These are inverse to each other. With $\alpha=A-1$ and $\beta=1/A-1$,
$$(1+\alpha P)(1+\beta P)=1+(\alpha+\beta+\alpha\beta)P=1+[(1+\alpha)(1+\beta)-1]P=1,$$
because $(1+\alpha)(1+\beta)=A\cdot(1/A)=1$.

At $45^\circ$, $\cos^2\theta=\sin^2\theta=\sin\theta\cos\theta=\tfrac12$, so
$$\rho_{xx}=\rho_{yy}=(1+\tfrac{24}{2})\rho_{ab}=13\rho_{ab},\qquad \rho_{xy}=12\rho_{ab},$$
$$\sigma_{xx}=\sigma_{yy}=(1-\tfrac{0.96}{2})\sigma_{ab}=0.52\,\sigma_{ab},\qquad \sigma_{xy}=-0.48\,\sigma_{ab}.$$
Note that $1/\sigma_{xx}\neq\rho_{xx}$: inverting a tensor is not inverting its diagonal elements. All elements that couple $z$ to $x$ or $y$ vanish. A solution independent of $z$, with $J_z=E_z=0$, therefore satisfies the full three-dimensional problem, and $t$ does not affect $f$.

## Part (b): the long bar

**Question.** Find $f$ for $L\gg W$, using the fields far from the contacts. What transverse field accompanies the current?

**Model answer.** No current crosses the sides, so $J_y=0$ there. The uniform current $\mathbf J=(J,0,0)$ meets this condition and has no divergence. Its field $\mathbf E=\rho\mathbf J$ is uniform and so has no curl. It is therefore the solution in the interior of the bar, with
$$E_x=\rho_{xx}J,\qquad E_y=\rho_{yx}J .$$
It cannot hold at the contacts, where $E_y$ must vanish, but for a long bar the end regions are a small part of the length; part (d) proves this. Thus
$$f_{\rm bar}=\frac{\rho_{xx}}{\rho_{ab}}=\sin^2\theta+A\cos^2\theta=\frac{1+25}{2}=13 .$$
The transverse field is $E_y/E_x=\rho_{xy}/\rho_{xx}=12/13$. Charge on the sides builds up until this field stops the sideways current. It exists without a magnetic field and does not reverse with one.

## Part (c): the wide plate

**Question.** Find $f$ for $L\ll W$. In which direction does the current flow, and why does the answer differ from part (b)?

**Model answer.** The large contacts now impose the field. The uniform $\mathbf E=(E,0,0)$ has no component along either contact, and its current $\mathbf J=\sigma\mathbf E$ has no divergence. It fails only near the edges $y=\pm W/2$, where $J_y$ must vanish. Hence $J_x=\sigma_{xx}E$ and
$$f_{\rm plate}=\frac{\sigma_{ab}}{\sigma_{xx}}=\frac{1}{\sin^2\theta+\cos^2\theta/A}=\frac{1}{0.52}=\frac{25}{13}=1.92 .$$
The current has $J_y/J_x=\sigma_{yx}/\sigma_{xx}=-12/13$, so it runs at $\arctan(12/13)=42.7^\circ$ to the normal. The conducting layers lie at $45^\circ$ on the same side. The current thus flows almost within the layers, and the contacts supply and collect the sideways part. In the bar the sides forbid this, and the current must cross the layers.

The ratio of the two results, with $s=\sin\theta$ and $k=\cos\theta$, is
$$\frac{f_{\rm bar}}{f_{\rm plate}}=(s^2+Ak^2)(s^2+k^2/A)=s^4+k^4+s^2k^2\left(A+\frac1A\right)=1+\frac{(A-1)^2}{A}s^2k^2,$$
where $s^4+k^4=1-2s^2k^2$ was used. It is 1 for an isotropic crystal and for cuts along or normal to $c$. Here it is $1+(576/25)/4=6.76$. For $A\to\infty$ at $45^\circ$, $f_{\rm bar}$ grows as $A/2$ while $f_{\rm plate}$ tends to 2.

## Part (d): proof of the limits

**Question.** Parts (b) and (c) ignored the end and edge regions. Prove both limits by bounding $R$ from both sides for finite $L/W$.

**Model answer.** Let $V$ be the true potential, equal to $V_0$ at $x=0$ and 0 at $x=L$, and let $I$ be the current.

*First principle.* Let $U=V+w$ be any continuous trial potential with the right contact values, so $w=0$ on the contacts. Since $\sigma$ is symmetric,
$$\int\nabla U\cdot\sigma\nabla U=\int\nabla V\cdot\sigma\nabla V+2\int\nabla w\cdot\sigma\nabla V+\int\nabla w\cdot\sigma\nabla w .$$
With $\sigma\nabla V=-\mathbf J$ and $\nabla\cdot\mathbf J=0$, the middle term is $-2\oint w\,\mathbf J\cdot d\mathbf S$. It vanishes, because $w=0$ on the contacts and $\mathbf J$ has no normal component elsewhere. The last term is not negative. The first is the dissipated power $V_0I=V_0^2/R$. So
$$\frac1R\le\frac{1}{V_0^2}\int\nabla U\cdot\sigma\nabla U .$$

*Second principle.* Let $\mathbf K=\mathbf J+\mathbf k$ be any divergence-free trial current that does not cross the insulating faces and carries the same total $I$. The cross term in $\int\mathbf K\cdot\rho\mathbf K$ is $2\int\mathbf k\cdot\rho\mathbf J=-2\int\mathbf k\cdot\nabla V=-2\oint V\,\mathbf k\cdot d\mathbf S$. It vanishes, because $V$ is constant on each contact and $\mathbf k$ carries no net current through it. So
$$R\le\frac1{I^2}\int\mathbf K\cdot\rho\mathbf K .$$

*Bounds for every shape.* The potential $U=V_0(1-x/L)$ gives $1/R\le\sigma_{xx}Wt/L$, hence $f\ge25/13$. The uniform current $\mathbf K=(I/Wt,0,0)$ gives $R\le\rho_{xx}L/(Wt)$, hence $f\le13$. The two ideal results are thus the extremes for this crystal and cut.

*Bar.* Put $\kappa=12/13$ and $-W/2\le y\le W/2$. The field of part (b) is parallel to $\mathbf g=(1,\kappa,0)$, so its potential depends on $s=x+\kappa y$. At the contact $x=0$, $s\le\kappa W/2$; at $x=L$, $s\ge L-\kappa W/2$. Choose $U=V_0$ for $s<\kappa W/2$, $U=0$ for $s>L-\kappa W/2$, and $U$ linear in $s$ between. This is correct on both contacts if $\ell=L-\kappa W>0$. In the linear region $\nabla U=-(V_0/\ell)\mathbf g$. Because $\mathbf g=\rho\hat{\mathbf x}/\rho_{xx}$,
$$\mathbf g\cdot\sigma\mathbf g=\frac{\hat{\mathbf x}\cdot\rho\sigma\rho\hat{\mathbf x}}{\rho_{xx}^2}=\frac{1}{\rho_{xx}} .$$
For each $y$ the region has length $\ell$ in $x$, so its volume is $\ell Wt$. Therefore
$$\frac1R\le\frac{Wt}{\rho_{xx}\ell}\quad\Rightarrow\quad 13-12\frac WL\le f\le13 .$$
Both sides meet at 13 for $L/W\to\infty$.

*Plate.* The current of part (c) is parallel to $\mathbf h=(1,-\kappa,0)=\sigma\hat{\mathbf x}/\sigma_{xx}$. Keep it only on the flow lines that start on one contact and end on the other, and set it to zero elsewhere. A line moves by $-\kappa L$ in $y$ on its way, so these lines fill a tube of width $W-\kappa L$, which must be positive. The current is parallel to the walls of the tube, so no divergence arises there. With $\mathbf K=j\mathbf h$, $I=j(W-\kappa L)t$. As before $\mathbf h\cdot\rho\mathbf h=1/\sigma_{xx}$, and the volume is $L(W-\kappa L)t$. Hence
$$R\le\frac{L}{\sigma_{xx}(W-\kappa L)t}\quad\Rightarrow\quad\frac{25}{13}\le f\le\frac{25}{13-12L/W} .$$
Both sides meet at $25/13$ for $L/W\to0$.

The proof shows which width matters. A sheet that is wide along $z$ but has $W\ll L$ is a long bar in this sense, and gives a factor close to 13.

## Part (e): intermediate shapes

**Question.** Show that $f(L/W)$ and $f(W/L)$ are related at $45^\circ$, and find $f$ for $L=W$.

**Model answer.** Since $\nabla\cdot\mathbf J=0$ in the plane, write $J_x=\partial_y\psi$ and $J_y=-\partial_x\psi$. Then
$$E_x=\rho_{xx}\partial_y\psi-\rho_{xy}\partial_x\psi,\qquad E_y=\rho_{xy}\partial_y\psi-\rho_{yy}\partial_x\psi .$$
The condition $\partial_xE_y-\partial_yE_x=0$ becomes
$$\rho_{yy}\partial_x^2\psi-2\rho_{xy}\partial_x\partial_y\psi+\rho_{xx}\partial_y^2\psi=0 .$$
Let $D=\rho_{xx}\rho_{yy}-\rho_{xy}^2=\rho_{ab}\rho_c$. Inverting the $2\times2$ matrix gives $\sigma_{xx}=\rho_{yy}/D$, $\sigma_{yy}=\rho_{xx}/D$ and $\sigma_{xy}=-\rho_{xy}/D$. The equation is therefore $\nabla\cdot\sigma\nabla\psi=0$, the same as for $V$.

The boundary conditions change places. On an insulating side $\partial_x\psi=0$, so $\psi$ is constant, and the two sides differ by $\int J_x\,dy=I/t$. On a contact $E_y=0$, and $E_y=-D(\sigma\nabla\psi)_x$, so the current $\mathbf J'=-\sigma\nabla\psi$ does not cross it. Thus $\psi$ acts as the potential of the same block with contacts on $y=\pm W/2$. Its current density has $J'_y=-E_x/D$, so the total current has magnitude $t\int E_x\,dx/D=tV_0/D$. The second resistance is
$$R_2=\frac{I/t}{tV_0/D}=\frac{D}{t^2R_1}\quad\Rightarrow\quad R_1R_2t^2=\rho_{ab}\rho_c .$$
At $45^\circ$, $\sigma_{xx}=\sigma_{yy}$, so exchanging $x$ and $y$ leaves the tensor unchanged. The second sample is then an ordinary one with $L$ and $W$ exchanged. Inserting $R_1=\rho_{ab}f(L/W)L/(Wt)$ and $R_2=\rho_{ab}f(W/L)W/(Lt)$ gives
$$f(L/W)\,f(W/L)=A=25,\qquad f(1)=5 .$$
The ideal values obey this too: $13\times25/13=25$.

A finite-element solution of $\nabla\cdot\sigma\nabla V=0$ in the rectangle, which presupposes neither limit, gives $f=12.58$, $12.17$, $4.99$, $2.05$ and $1.99$ for $L/W=20$, 10, 1, 0.1 and 0.05. The product for 20 and 0.05 is 25.00. The value 4.99 differs from 5 by the error of the mesh.

## Part (f): two samples from one crystal

**Question.** Take a hole density $p=10^{17}$ cm$^{-3}$ and an in-plane mobility $\mu=3$ cm$^2$/Vs, illustrative values near room temperature (part (g) judges them against real CuAlO2). A bar has $L=1000$ µm and $W=t=50$ µm. A plate has $L=50$ µm and $W=t=1000$ µm. Find both resistances, first ideal and then with the values of $f$ in part (e). How can the ideal bar value be measured, and how are $\rho_{ab}$ and $\rho_c$ recovered?

**Model answer.** The in-plane resistivity is
$$\rho_{ab}=\frac1{ep\mu}=\frac{1}{(1.602\times10^{-19})(10^{17})(3)}=20.8\ \Omega\,{\rm cm}.$$
The ideal apparent resistivities are $13\times20.8=270$ Ω cm for the bar and $1.923\times20.8=40.0$ Ω cm for the plate. The factors $L/(Wt)$ are $0.1/0.005^2=4000$ cm$^{-1}$ and $0.005/0.1^2=0.5$ cm$^{-1}$. The ideal resistances are thus 1082 kΩ and 20.0 Ω. With $f=12.58$ and $1.99$ they become 1047 kΩ and 20.7 Ω, which is 3.2 % below and 3.3 % above the ideal values (percentages from the unrounded $f$).

The bar behaves as if it were shorter by $20(1-f/13)W$, which with the unrounded $f$ is $0.64W$, or 32 µm. The solution for $L/W=10$ gives the same loss. An end error of 1 % thus needs $L/W\approx64$. Voltage probes on one edge, far from the ends, avoid this loss: between $L/4$ and $3L/4$ the numerical solution gives 13.000.

Probes on opposite edges are different. The voltage drop between points separated by $\Delta x$ and $\Delta y$ is $E_x(\Delta x+\kappa\Delta y)$, so the apparent factor is $13(1+\kappa\Delta y/\Delta x)$. For $\Delta x=500$ µm and $\Delta y=\pm50$ µm the error is $\pm9$ %. With 0.1 V between the contacts, the voltage straight across the bar is
$$\frac{12}{13}\times\frac{50}{1000-32}\times0.1\ {\rm V}=4.8\ {\rm mV}.$$

In the ideal limits at $45^\circ$, $\rho_{\rm bar}=(\rho_{ab}+\rho_c)/2$ and $\rho_{\rm bar}\rho_{\rm plate}=\rho_{ab}\rho_c$. The two principal values are therefore the roots
$$\rho_{\rm bar}\pm\sqrt{\rho_{\rm bar}^2-\rho_{\rm bar}\rho_{\rm plate}} .$$
In units of $\rho_{ab}$ this is $13\pm\sqrt{169-25}=13\pm12$, which returns 25 and 1. With the finite-sample factors 12.58 and 1.99 (unrounded) the same formula returns 24.1 and 1.04, so the end correction must be made first.

## Part (g): limits of the model

**Question.** Estimate the main effects left out for these samples, and judge the model against real CuAlO2.

**Model answer.** *Cutting angle.* A cut at $44^\circ$ instead of $45^\circ$ raises $f_{\rm bar}$ by 3.2 % and $f_{\rm plate}$ by 3.3 %, as much as the finite shape changes them.

*Contacts.* Assume a contact resistivity of $10^{-3}$ Ω cm$^2$. If the current enters evenly, two contacts add $2\times10^{-3}/0.01=0.2$ Ω to the plate, about 1 % of its resistance. The same estimate gives 0.008 % for the bar. That is too low, because the current in the bar crowds into one corner of each contact, which raises the share several times; it still stays below 0.1 %. The plate share grows in proportion to the assumed value while it is small.

*Surface depletion.* Assume that the acceptors are fully ionised in the bulk, so that a layer emptied of holes has a fixed charge density of magnitude $ep$. If its depth is $w$, the field at distance $u$ from the surface has magnitude $ep(w-u)/\epsilon$. Its integral is the band bending $\phi=epw^2/(2\epsilon)$, so $w=\sqrt{2\epsilon\phi/(ep)}$. An assumed $\phi=0.5$ V and relative permittivity 10 give 74 nm. Depletion on all four sides removes 0.6 % of the bar's cross-section. This is an upper estimate for the assumed $\phi$ and permittivity: if the acceptors are deep, as is likely in CuAlO2, many are neutral in the bulk but ionised near the surface, and their extra charge makes the layer thinner.

*Ohm's law.* At 0.1 V the plate field is 20 V/cm. Over a hop of roughly 0.57 nm the energy gained is $4.4\times10^{-5}$ of $k_BT$ at 300 K. For hopping rates with forward and backward factors $e^{\pm q/2}$, $q$ being this ratio, the current varies as $\sinh(q/2)$ and departs from linearity by the fraction $q^2/24$, which is negligible. The 20 V/cm is the interior field. At two corners of the rectangle the field grows as $r^{-0.43}$ with distance $r$, but even one hop from such a corner $q$ is only about $6\times10^{-3}$.

*Temperature.* If motion along $c$ needs an extra barrier of 10 meV (assumed), $A$ falls from 25 at 300 K to 23.7 at 350 K. Then $f_{\rm bar}=12.33$, a drop of 5 %, while $f_{\rm plate}=1.919$ hardly moves. The change of $\rho_{ab}$ itself comes on top and is not included.

*The real material.* Density and mobility depend strongly on the sample, and a crystal with deep acceptors can hold far fewer holes than $10^{17}$ cm$^{-3}$. As an example, uncompensated acceptors of density $3.4\times10^{20}$ cm$^{-3}$ lying 0.7 eV above the valence band, with a hole mass of 1 to 10 electron masses, give only $1$ to $5\times10^{14}$ cm$^{-3}$ at 300 K and $\rho_{ab}$ of order $10^4$ Ω cm. Both resistances then rise some 200 to 1200 times and the contact shares fall by the same factor. The depleted layer grows to about 0.2 to 0.6 µm, or 2 to 5 % of the bar's cross-section. The factors 13 and 1.92 depend on $A$ and $\theta$ alone. Either sample needs a crystal of height $(1000+50)/\sqrt2=742$ µm along $c$, a demanding size for a layered crystal that tends to grow as thin platelets. Uniformity is also an assumption: cracks or poorly conducting foreign layers parallel to the planes raise the effective $\rho_c$. If they raise it by 10 %, with $\rho_{ab}$ fixed, $A=27.5$; then $f_{\rm bar}=14.25$, up 9.6 %, but $f_{\rm plate}=1.93$, up less than 0.4 %. Polycrystalline films lie outside the model, since their grains have many orientations and their boundaries add resistance.

The computed values are collected in the numerical output below.

## Numbers as computed

```
Anisotropy rho_c/rho_ab: 25; angle to c: 45 deg
rho_xx, rho_xy (units of rho_ab): 13.00, 12.00
sigma_xx, sigma_xy (units of sigma_ab): 0.52, -0.48
Ideal factor, long bar: 13.000
Ideal factor, wide plate: 1.923
Finite-element factors f for finite samples:
  L/W = 20: f = 12.58
  L/W = 10: f = 12.17
  L/W = 1: f = 4.99
  L/W = 0.1: f = 2.05
  L/W = 0.05: f = 1.99
Bounds on f at L/W = 20: 12.40 to 13.00
Bounds on f at L/W = 0.05: 1.923 to 2.016
Factor from added bar length: 13.000
Factor from added plate width: 1.923
Product f(20) f(1/20): 25.00
Product at 30 deg, L/W = 2, sides exchanged: 24.97
Factor from probes on one edge of bar: 13.000
Transverse/longitudinal field in bar: 0.9231
Two-contact end loss of long bar: 0.64 W
L/W for 1 % end error in bar: 64
Hole density: 1e+17 cm^-3; in-plane mobility: 3.0 cm2/Vs
c-axis mobility: 0.12 cm2/Vs
In-plane resistivity: 20.8 ohm cm
Bar: 1000 x 50 x 50 um
Plate: 1000 x 1000 um, thickness 50 um
Crystal height along c needed: 742 um
Ideal apparent resistivity, bar: 270 ohm cm
Ideal apparent resistivity, plate: 40.0 ohm cm
Bar resistance, ideal / finite: 1082 / 1047 kohm
Plate resistance, ideal / finite: 20.00 / 20.66 ohm
Finite-shape change, bar: -3.2 %
Finite-shape change, plate: 3.3 %
Applied voltage: 0.1 V
Transverse voltage across bar: 4.77 mV
Cut at 44 deg, change for bar: 3.2 %
Cut at 44 deg, change for plate: 3.3 %
Assumed contact resistivity: 1e-03 ohm cm2
Contact share, bar: 0.008 %; plate: 0.97 %
Assumed permittivity 10, surface band bending 0.5 V
Depletion depth: 74 nm; bar area lost: 0.59 %
Field in plate: 20 V/cm; rough hop length: 0.57 nm
Energy per hop / kT at 300 K: 4.4e-05
Assumed extra c-axis barrier: 10 meV
Anisotropy at 350 K: 23.7
Bar factor at 350 K: 12.33
Plate factor at 350 K: 1.919
```
